# Franck-Condon factors of two undisplaced oscillators of different frequency

## What goes wrong without the result

A phonon sideband can be read with the displaced-oscillator rule: the transition shifts the equilibrium position of a mode, the weight lost from the zero-phonon line appears first at one quantum, and a single number, the Huang-Rhys factor, fixes the whole series. Apply that rule to a mode that changes its frequency but not its equilibrium position, and it fails. A mode that keeps 99% of its weight in the zero-phonon line would be given a one-quantum satellite of about 1%. In fact the one-quantum satellite is absent, and the missing 1% sits at two quanta. A fit with that rule could then assign twice the true mode energy, or a displacement that is not there. These notes derive the correct series.

## Setting and conventions

The algebra uses atomic units, so \(\hbar=1\), and a mass-weighted coordinate \(Q=\sqrt{M}\,x\), where \(x\) is the length along the mode and \(M\) its effective mass. The vibrational Hamiltonians in the initial and final electronic states are

\[
H_i=\tfrac12P^2+\tfrac12\omega_i^2Q^2,\qquad
H_f=\tfrac12P^2+\tfrac12\omega_f^2Q^2 .
\]

Both have their minimum at \(Q=0\). Three assumptions enter:

- The potentials are harmonic.
- The electronic matrix element does not depend on \(Q\) (the Condon approximation).
- The initial vibration is in its ground state \(|0_i\rangle\), which is the low-temperature limit.

The transition to the final level \(|n_f\rangle\) then has the relative weight

\[
P_n=|c_n|^2,\qquad c_n=\langle n_f|0_i\rangle ,\qquad \sum_nP_n=1 .
\]

The sum is one because the final levels form a complete set. "Zero-phonon weight" means \(P_0\), the share that this one mode leaves in the line without final quanta. Define

\[
t=\frac{\omega_i-\omega_f}{\omega_i+\omega_f},\qquad r=\frac{\omega_f}{\omega_i},\qquad |t|<1 .
\]

## Why odd quanta are forbidden

Each Hamiltonian is unchanged by \(Q\to-Q\). The ground state \(0_i\) is therefore even, and level \(n_f\) has parity \((-1)^n\). For odd \(n\) the overlap integrand is odd, and its integral vanishes.

This argument uses the common symmetry centre, not the harmonic form. Adding a \(Q^4\) term to either potential changes the weights but keeps the rule. A cubic term or a shift of one minimum removes the symmetry, and odd quanta appear.

## The ladder relation

For either oscillator, \(a=\sqrt{\omega/2}\,Q+iP/\sqrt{2\omega}\). Inverting this for the final oscillator gives

\[
Q=\frac{a_f+a_f^\dagger}{\sqrt{2\omega_f}},\qquad
P=-i\sqrt{\frac{\omega_f}{2}}\,(a_f-a_f^\dagger).
\]

Insert these in \(a_i\), using \(i\cdot(-i)=1\):

\[
a_i=\frac12\sqrt{\frac{\omega_i}{\omega_f}}\,(a_f+a_f^\dagger)
+\frac12\sqrt{\frac{\omega_f}{\omega_i}}\,(a_f-a_f^\dagger).
\]

Over the common denominator \(2\sqrt{\omega_i\omega_f}\), the two prefactors become \(\omega_i\) and \(\omega_f\), so

\[
a_i=\frac{(\omega_i+\omega_f)\,a_f+(\omega_i-\omega_f)\,a_f^\dagger}{2\sqrt{\omega_i\omega_f}} .
\]

The initial ground state obeys \(a_i|0_i\rangle=0\). Project this on \(\langle n_f|\), with \(\langle n_f|a_f=\sqrt{n+1}\,\langle (n+1)_f|\) and \(\langle n_f|a_f^\dagger=\sqrt n\,\langle (n-1)_f|\), and divide by \(\omega_i+\omega_f\):

\[
\sqrt{n+1}\;c_{n+1}+t\sqrt n\;c_{n-1}=0 .
\]

At \(n=0\) the second term is absent and \(c_1=0\). The relation links amplitudes two steps apart, so \(c_3,c_5,\dots\) vanish as well, in agreement with parity.

## The even weights

Setting \(n=2m-1\) gives

\[
c_{2m}=-t\sqrt{\frac{2m-1}{2m}}\;c_{2m-2}.
\]

Repeating this down to \(c_0\) produces \((-t)^m\) and the square root of a product:

\[
\prod_{j=1}^m\frac{2j-1}{2j}
=\frac{(2m)!/(2^m m!)}{2^m m!}
=\frac{1}{4^m}\binom{2m}{m}.
\]

The numerator follows because the product of odd numbers up to \(2m-1\) is \((2m)!\) divided by the product of even numbers, \(2^m m!\). Hence

\[
c_{2m}=(-t)^m\sqrt{\frac{1}{4^m}\binom{2m}{m}}\;c_0,\qquad
P_{2m}=P_0\binom{2m}{m}\left(\frac{t^2}{4}\right)^m .
\]

With \(c_0>0\), all even amplitudes are positive if \(\omega_i<\omega_f\), when the initial wave function is the wider one. They alternate in sign if \(\omega_i>\omega_f\). The weights do not show this sign.

To find \(P_0\), use the binomial series, valid for \(|y|<1\):

\[
(1-y)^{-1/2}=\sum_{m=0}^\infty\frac{1\cdot3\cdots(2m-1)}{2^m m!}\,y^m
=\sum_{m=0}^\infty\binom{2m}{m}\left(\frac y4\right)^m .
\]

With \(y=t^2\), the condition \(\sum P_n=1\) reads \(P_0(1-t^2)^{-1/2}=1\). Therefore

\[
P_{2m+1}=0,\qquad
P_{2m}=\sqrt{1-t^2}\,\binom{2m}{m}\left(\frac t2\right)^{2m}.
\]

Since \((\omega_i+\omega_f)^2-(\omega_i-\omega_f)^2=4\omega_i\omega_f\),

\[
P_0=\sqrt{1-t^2}=\frac{2\sqrt{\omega_i\omega_f}}{\omega_i+\omega_f}=\frac{2\sqrt r}{1+r}.
\]

A direct integral confirms it. With \(\phi_0=(\omega/\pi)^{1/4}e^{-\omega Q^2/2}\) for each oscillator,

\[
c_0=\frac{(\omega_i\omega_f)^{1/4}}{\sqrt\pi}\int_{-\infty}^{\infty}e^{-(\omega_i+\omega_f)Q^2/2}\,dQ
=(\omega_i\omega_f)^{1/4}\sqrt{\frac{2}{\omega_i+\omega_f}},
\]

whose square is the same \(P_0\).

The weights were also tested by diagonalizing both Hamiltonians on a coordinate grid. For the pairs \((\omega_i,\omega_f)\) = (0.03, 0.04), (0.04, 0.03), (0.02, 0.08) and (0.08, 0.02) eV, the grid and the formula agree within \(10^{-8}\) for every \(n\) up to 20. This tolerance is absolute: for the first two pairs the weights fall below it from \(n=10\) on, so the far tail there rests on the derivation.

## Reading the formula

**Symmetry.** Exchanging the frequencies changes only the sign of \(t\), so all \(P_n\) stay the same. The positions of the lines do change: their spacing is the final quantum, and the zero-point shift \((\omega_i-\omega_f)/2\) of the emission line changes sign.

**Small changes.** Put \(L=\ln r\). Dividing numerator and denominator of \(P_0\) by \(\sqrt r\) gives

\[
P_0=\frac{2}{e^{L/2}+e^{-L/2}}=\frac1{\cosh(L/2)}\approx1-\frac{L^2}{8}.
\]

The loss is of second order in the relative frequency change.

**Large changes.** For \(r\to0\), \(P_0\approx2\sqrt r\), and for \(r\to\infty\), \(P_0\approx2/\sqrt r\). The approach to zero is slow: \(P_0\) is 0.943 at \(r=2\) and still 0.800 at \(r=4\).

**Inversion.** With \(z=\sqrt r\), the formula is \(P_0z^2-2z+P_0=0\), so

\[
\sqrt r=\frac{1\pm\sqrt{1-P_0^2}}{P_0}.
\]

The two roots are reciprocal, so \(P_0\) alone cannot tell softening from stiffening. A weight of one half needs a frequency ratio of 13.9 or its inverse, 0.072.

**Strongest line.** The ratio \(P_{2m}/P_{2m-2}=t^2(2m-1)/(2m)\) is below one. In this model, zero quanta is the most probable outcome at any frequency ratio.

**Mean number of quanta.** In \(|0_i\rangle\), \(\langle P^2\rangle=\omega_i/2\) and \(\langle Q^2\rangle=1/(2\omega_i)\). Thus

\[
\langle n\rangle=\frac{\langle H_f\rangle}{\omega_f}-\frac12
=\frac{\omega_i}{4\omega_f}+\frac{\omega_f}{4\omega_i}-\frac12
=\frac{(\omega_i-\omega_f)^2}{4\omega_i\omega_f}=\frac{t^2}{1-t^2}.
\]

## Comparison with a displaced mode

Take equal frequencies \(\omega\), but put the final minimum at \(Q=d\). Then \(a_f=a_i-\sqrt{\omega/2}\,d\), and \(a_i|0_i\rangle=0\) gives \(\sqrt{n+1}\,c_{n+1}=-\sqrt{\omega/2}\,d\,c_n\). Iteration and normalization yield

\[
P_n=e^{-S}\frac{S^n}{n!},\qquad S=\frac{\omega d^2}{2}.
\]

This is the Huang-Rhys series. Here neighbouring amplitudes are linked, while a frequency change links second neighbours. Quoting \(-\ln P_0\) as an effective \(S\) for an undisplaced mode gives the right zero-phonon loss and the wrong sideband.

## Worked example: a mirror-odd mode

Consider emission from an excited electronic state with \(\omega_i=0.030\) eV to the ground electronic state with \(\omega_f=0.040\) eV. The zero-phonon line is put at 1.1 eV. Then

\[
r=\frac{0.040}{0.030}=1.333,\qquad
t=\frac{0.030-0.040}{0.070}=-0.1429,
\]

\[
P_0=\sqrt{1-0.02041}=0.9897,\qquad
P_2=0.9897\times\frac{0.02041}{2}=0.0101 .
\]

The next even weight is \(P_4=0.00015\), and the mean number of quanta is 0.021. A softening by a quarter thus costs 1% of the zero-phonon weight. The estimate \(1-L^2/8\) gives 0.9897 as well.

If \(E_e\) is the energy difference between the two minima, the photon energies are

\[
E_n=E_e+\tfrac12\omega_i-\left(n+\tfrac12\right)\omega_f .
\]

The zero-phonon line is therefore shifted from \(E_e\) by \((\omega_i-\omega_f)/2=-0.005\) eV, and the first satellite lies at \(1.10-2\times0.040=1.02\) eV. The spontaneous photon emission rate also carries the cube of the photon energy. That factor is \((1.02/1.10)^3=0.797\) for the satellite relative to the main line, so a measured photon count ratio must be divided by it before comparison with \(P_2/P_0\).

## Setting the example beside a real defect

The parameters are meant for the regime of the basal divacancy in 4H-SiC, a neighbouring pair of silicon and carbon vacancies whose axis is tilted from the crystal axis. One mirror plane remains. In a nondegenerate electronic state, a mode odd under that mirror has no linear force at the symmetric geometry, so it is undisplaced as long as that geometry is a minimum. The line energy of 1.1 eV is a rough value for this defect; the two mode energies are round choices, not measured ones, and a softening by a quarter may be larger than typical. At \(r=0.9\) the weight would be 0.9986.

The largest omission is the set of mirror-even modes, which are displaced. For a rough total Huang-Rhys factor of 3, they leave \(e^{-3}=0.050\) in the zero-phonon line. If the modes are independent, the weights multiply, and the frequency change lowers this to 0.0493. Its effective factor, \(-\ln P_0=0.0103\), is about 1/290 of the displaced modes' factor. In this regime a small zero-phonon weight points to displacement, not to a frequency change of one mode.

## Temperature

For an initial level \(k_i\), the overlap with \(n_f\) has parity \((-1)^{n+k}\), so transitions with an odd change of quantum number are forbidden. A transition \(k\to k\) lies at \(k(\omega_i-\omega_f)\) from the zero-phonon line, here 0.010 eV lower for each \(k\).

At 10 K the ground level holds practically all the population, and the low-temperature result applies. At 300 K it holds 0.687, and the true 0-0 weight is \(0.687\times0.9897=0.680\). The sum over all \(k\to k\) transitions is 0.977. Most of the weight lost from the 0-0 line has therefore moved to nearby hot lines. Whether an experiment counts it as zero-phonon depends on whether the 0.010 eV spacing is resolved.

## A strain that breaks the mirror

Let strain shift the final minimum to \(Q=d\). With \(Q=q+d\) and ladder operators \(a_f\) built on \(q\), the operator \(a_i\) gains the constant \(\sqrt{\omega_i/2}\,d\). Dividing \(a_i|0_i\rangle=0\) by the coefficient of \(a_f\) and projecting as before gives

\[
\sqrt{n+1}\,c_{n+1}+t\sqrt n\,c_{n-1}+\beta c_n=0,\qquad
\beta=\sqrt{\frac{\omega_i}{2}}\,d\;\frac{2\sqrt{\omega_i\omega_f}}{\omega_i+\omega_f}.
\]

The first two steps are \(c_1=-\beta c_0\) and \(\sqrt2\,c_2=(\beta^2-t)c_0\). For an effective mass of 28 u, the root-mean-square zero-point motion in the excited state is \(\sigma=0.0499\) angstrom. A shift of 0.01 angstrom gives \(\omega_id^2/2=d^2/(4\sigma^2)=0.0100\), since \(\sigma^2\) corresponds to \(1/(2\omega_i)\). Hence \(\beta^2=(1-t^2)\times0.0100=0.0098\).

Diagonalization on the grid gives \(P_0=0.978\), \(P_1=0.0096\) and \(P_2=0.0114\), in line with \(P_1=\beta^2P_0\). A shift of one fifth of the zero-point motion makes the forbidden line nearly as strong as the allowed one. The two-quantum line also grows here: \(\beta^2\) and \(-t\) add when the initial mode is the softer one, and this outweighs the fall of \(P_0\). For a small shift that holds only while \(\omega_i>\omega_f/5\).

## When the softening comes from a second electronic state

A second excited state of opposite mirror parity, higher by \(\Delta\), can couple to the first through \(\lambda Q\). Let both have the uncoupled frequency \(\omega_f\). The lower potential is

\[
V_-=\tfrac12\omega_f^2Q^2+\tfrac\Delta2-\sqrt{\tfrac{\Delta^2}{4}+\lambda^2Q^2}
\approx\tfrac12\left(\omega_f^2-\frac{2\lambda^2}{\Delta}\right)Q^2 ,
\]

so softening to \(\omega_i\) requires \(\lambda^2=\Delta(\omega_f^2-\omega_i^2)/2\). To leading order in \(1/\Delta\), the second state is mixed in with amplitude \(-\lambda Q/\Delta\), and its share is

\[
\frac{\lambda^2\langle Q^2\rangle}{\Delta^2}=\frac{\omega_f^2-\omega_i^2}{4\Delta\,\omega_i}.
\]

The vibration attached to the first state is even, and that attached to the second is odd. Odd quanta can therefore be emitted through the second state's dipole. As the two states differ in mirror parity, one dipole lies in the mirror plane and the other along its normal, so polarization separates the two series.

The gap is not known here, so it was scanned, with \(\lambda\) adjusted each time to hold the curvature of \(V_-\) at \(\omega_i^2\). The full two-state Hamiltonian gives:

- \(\Delta=1.0\) eV: \(P_2=0.0086\), second-state share 0.0052.
- \(\Delta=0.3\) eV: \(P_2=0.0064\), share 0.0137.
- \(\Delta=0.1\) eV: \(P_2=0.0036\), share 0.0245.

Nearly all of the share goes to one final quantum. At 0.1 eV the leading-order estimate of the share is 0.058, more than twice the computed value, and \(P_2\) is about a third of the simple result. Three approximations fail together. The potential is no longer harmonic. The electronic state changes with \(Q\): the first state's share of it falls away from \(Q=0\), so the Condon approximation fails as well. Finally, the vibration is not slow compared with the electronic gap. The numbers above do not separate the three. If the two dipoles are equally strong, the one-quantum line then exceeds the two-quantum line. Even at 1.0 eV it would have about 0.6 of the two-quantum weight. The simple series therefore needs \(\Delta\) of many tens of vibrational quanta (at 1.0 eV, 25 final quanta, \(P_2\) is still 15% low) and, unless polarization removes the second series, also a second-state share small compared with \(P_2\). By the leading-order estimate, a share of one tenth of \(P_2\) would need \(\Delta\approx5.8\) eV, more than the band gap of 4H-SiC, which is about 3.2 eV. If this coupling causes all of the softening, the second series can therefore be neglected only when polarization or a weak second dipole suppresses it. Whether the basal divacancy meets these conditions is not shown here.

## A mode inside the phonon band

The mode energies lie within the vibrational spectrum of SiC, which extends to roughly 0.12 eV, so a sharp local mode is an idealization. For coupled modes with force-constant matrices \(K_i\) and \(K_f\), let \(\Omega=\sqrt K\). In normal coordinates the ground state is a product of Gaussians; transformed back, it is

\[
\psi=\left(\frac{\det\Omega}{\pi^N}\right)^{1/4}e^{-\frac12Q^T\Omega Q}.
\]

The overlap follows from \(\int e^{-Q^TAQ}d^NQ=\pi^{N/2}/\sqrt{\det A}\) with \(A=(\Omega_i+\Omega_f)/2\). Squaring it gives

\[
P_0=\frac{\sqrt{\det\Omega_i\,\det\Omega_f}}{\det\left[(\Omega_i+\Omega_f)/2\right]} .
\]

For one mode this is the earlier formula. It was applied to a local mode coupled to a uniform band of oscillators up to 0.12 eV, with the coupling chosen for a width of 0.005 eV and only the local force constant changed by the transition. The result is \(P_0=0.9903\), against 0.9897 for the sharp mode. In this model the broadening hardly moves the zero-phonon weight. The two-quantum satellite, however, must be expected as a band, not a sharp line, because the final quanta now have a spread of energies.

## Consequence for nonradiative transitions

In multiphonon recombination the vibrations must take up the electronic energy, so the far tail matters. Stirling's formula, \(m!\approx\sqrt{2\pi m}\,(m/e)^m\), gives

\[
\binom{2m}{m}\approx\frac{\sqrt{4\pi m}\,(2m/e)^{2m}}{2\pi m\,(m/e)^{2m}}=\frac{4^m}{\sqrt{\pi m}},\qquad
P_{2m}\approx\sqrt{\frac{1-t^2}{\pi m}}\;t^{2m}.
\]

In the example, 28 quanta of 0.040 eV would span about 1.1 eV. Their weight from the initial ground level is \(3.2\times10^{-25}\). Thermally occupied initial levels raise the gap-spanning weight by many orders of magnitude, to about \(7\times10^{-18}\) at 300 K, which is still negligible. Within this harmonic model, the frequency change of this mode alone offers no useful path across the gap.

The parity rule also depends on the operator. If the coupling that drives the transition is linear in \(Q\), the relevant amplitude is \(\langle n_f|Q|0_i\rangle\). Since \(Q|0_i\rangle\) is odd, even final quanta are now forbidden and odd ones allowed. An undisplaced mode thus has no selection rule of its own: the rule follows from the parity of the initial vibration and of the operator together.

## Computed values

```
initial quantum (excited state): 0.030 eV
final quantum (ground electronic state): 0.040 eV
frequency ratio r = 1.3333, t = -0.14286
weight P_0 from grid: 0.989743, formula: 0.989743
weight P_1 from grid: 0.000000, formula: 0.000000
weight P_2 from grid: 0.010099, formula: 0.010099
weight P_3 from grid: 0.000000, formula: 0.000000
weight P_4 from grid: 0.000155, formula: 0.000155
mean final quanta: 0.02083
zero-point shift of the line: -0.0050 eV
zero-phonon line (rough input): 1.10 eV
two-quantum line: 1.020 eV
small-change estimate of P_0: 0.989655
equivalent Huang-Rhys factor -ln P_0: 0.01031
P_0 at frequency ratio 0.5: 0.94281
P_0 at frequency ratio 0.9: 0.99861
P_0 at frequency ratio 2.0: 0.94281
P_0 at frequency ratio 4.0: 0.80000
ratio at which P_0 = 0.5: 13.928 or 0.07180
weight at n = 28: 3.22e-25, tail estimate 3.24e-25
10 K: initial ground-level population 1.0000, 0-0 weight 0.9897, all n-n weight 0.9897
300 K: initial ground-level population 0.6867, 0-0 weight 0.6796, all n-n weight 0.9767
spacing of the n-n hot lines: 0.010 eV
rough Huang-Rhys factor of displaced modes: 3.0
their zero-phonon weight: 0.0498, times P_0: 0.0493
cubic photon factor, two-quantum line / zero-phonon line: 0.797
effective mass: 28 u, rms zero-point motion in the excited state: 0.0499 angstrom
shift 0.01 angstrom: P_0 = 0.97844, P_1 = 0.00963, P_2 = 0.01141
vibronic gap 0.1 eV: first state P_0 0.9719, P_2 0.00359; second state share 0.0245, of it n=1 0.0244
vibronic gap 0.3 eV: first state P_0 0.9799, P_2 0.00644; second state share 0.0137, of it n=1 0.0135
vibronic gap 1.0 eV: first state P_0 0.9861, P_2 0.00863; second state share 0.0052, of it n=1 0.0051
phonon band top (rough): 0.12 eV, chosen mode width: 0.005 eV
mode in band: peak 0.0405 eV, width found 0.0052 eV, P_0 = 0.99031
```
